# Mixed C6 coefficients from like-pair coefficients and static polarisabilities: a numerical check

```python
# Result under test: if two polarisabilities at imaginary frequency each have one
# pole, alpha(iu) = alpha*w^2/(w^2+u^2), the mixed dispersion coefficient is
#   C_AB = 2 C_AA C_BB / ((alpha_B/alpha_A) C_AA + (alpha_A/alpha_B) C_BB).
# alpha: static polarisability; w: pole frequency; C: coefficient of -1/R^6.
# Computed molecular spectra (time-dependent Hartree-Fock, TDHF) test the rule.
# Atomic units are used inside; f denotes oscillator strengths.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, ao2mo, mp

BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
HARTREE_MEV = const.physical_constants['Hartree energy in eV'][0] * 1e3
LIGHT_SPEED = 1 / const.fine_structure

x, wx = np.polynomial.legendre.leggauss(120)
u = 0.5 * (1 + x) / (1 - x)
du = wx / (1 - x)**2


def rule(alpha_a, c_aa, alpha_b, c_bb):
    return 2*c_aa*c_bb / (alpha_b/alpha_a*c_aa + alpha_a/alpha_b*c_bb)


def c6_states(f_a, w_a, f_b, w_b):
    wa, wb = np.asarray(w_a)[:, None], np.asarray(w_b)[None, :]
    return 1.5*np.sum(np.outer(f_a, f_b) / (wa*wb*(wa + wb)))


def on_axis(f, w):
    return (np.asarray(f)[None, :]
            / (np.asarray(w)[None, :]**2 + u[:, None]**2)).sum(axis=1)


def zero_point(pos, alpha, omega):
    """Exact ground-state energy of dipole-coupled isotropic oscillators."""
    n = len(alpha)
    k = np.zeros((3*n, 3*n))
    for i in range(n):
        k[3*i:3*i+3, 3*i:3*i+3] = omega[i]**2*np.eye(3)
        for j in range(i):
            d = pos[i] - pos[j]
            r = np.linalg.norm(d)
            t = (np.eye(3) - 3*np.outer(d, d)/r**2)/r**3
            block = omega[i]*omega[j]*np.sqrt(alpha[i]*alpha[j])*t
            k[3*i:3*i+3, 3*j:3*j+3] = block
            k[3*j:3*j+3, 3*i:3*i+3] = block
    return 0.5*np.sqrt(np.linalg.eigvalsh(k)).sum()


def triple_energy(pos, c9):
    a, b, c = pos
    ab, bc, ca = b - a, c - b, a - c
    r1, r2, r3 = (np.linalg.norm(v) for v in (ab, bc, ca))
    cosines = -(ab @ ca)*(ab @ bc)*(bc @ ca)/(r1*r2*r3)**2
    return c9*(1 + 3*cosines)/(r1*r2*r3)**3


def spectrum(atoms, basis='aug-cc-pvdz'):
    """All singlet TDHF excitations with dipole and quadrupole strengths."""
    mol = gto.M(atom=atoms, basis=basis, unit='Angstrom', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    no = mol.nelectron//2
    co, cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
    nv = cv.shape[1]
    ovov = ao2mo.general(mf._eri, (co, cv, co, cv), compact=False)
    ovov = ovov.reshape(no, nv, no, nv)
    oovv = ao2mo.general(mf._eri, (co, co, cv, cv), compact=False)
    oovv = oovv.reshape(no, no, nv, nv)
    size = no*nv
    gap = np.diag((mf.mo_energy[None, no:] - mf.mo_energy[:no, None]).ravel())
    direct = ovov.reshape(size, size)
    exch_a = oovv.transpose(0, 2, 1, 3).reshape(size, size)
    exch_b = ovov.transpose(0, 3, 2, 1).reshape(size, size)
    minus = gap - exch_a + exch_b
    plus = gap + 4*direct - exch_a - exch_b
    val, vec = np.linalg.eigh(minus)
    assert val.min() > 0
    root = (vec*np.sqrt(val)) @ vec.T
    w2, modes = np.linalg.eigh(root @ plus @ root)
    assert w2.min() > 0
    project = modes.T @ root

    def strengths(op):
        return 4*(project @ (co.T @ op @ cv).ravel())**2

    r = mol.intor('int1e_r')
    rr = mol.intor('int1e_rr').reshape(3, 3, mol.nao, mol.nao)
    trace = rr[0, 0] + rr[1, 1] + rr[2, 2]
    theta = [[(3*rr[i, j] - (i == j)*trace)/2 for j in range(3)]
             for i in range(3)]
    f_axis = np.array([strengths(r[i]) for i in range(3)])
    f_quad = sum(strengths(theta[i][j]) for i in range(3)
                 for j in range(3))*2/15
    w = np.sqrt(w2)
    f = f_axis.mean(axis=0)
    alpha = np.sum(f/w2)
    c6 = c6_states(f, w, f, w)
    return dict(mf=mf, r=r, w=w, f=f, f_axis=f_axis, f_quad=f_quad,
                alpha=alpha, c6=c6, pole=4*c6/(3*alpha**2),
                theta_zz=theta[2][2], zz=np.sum(strengths(theta[2][2])/w2),
                curve=on_axis(f, w))


def finite_field(s, op, step, correlated=False):
    """Static response from SCF runs with a finite perturbation."""
    base = s['mf']
    h0 = base.get_hcore()
    means, energies = [], []
    for strength in (step, -step):
        mf = scf.RHF(base.mol)
        mf._eri = base._eri
        mf.conv_tol = 1e-11
        mf.get_hcore = lambda *args, q=strength: h0 + q*op
        mf.kernel(dm0=base.make_rdm1())
        assert mf.converged
        means.append(np.sum(mf.make_rdm1()*op))
        if correlated:
            energies.append(mf.e_tot + mp.MP2(mf).kernel()[0])
    hf = -(means[0] - means[1])/(2*step)
    if not correlated:
        return hf, None
    e0 = base.e_tot + mp.MP2(base).kernel()[0]
    return hf, -(energies[0] + energies[1] - 2*e0)/step**2


# --- coupling tensors: sums of squares that fix the C6 and C8 prefactors
X = sp.symbols('x y z', real=True)
coulomb = 1/sp.sqrt(sum(q**2 for q in X))
unit_z = dict(zip(X, (0, 0, 1)))
t2_sum = sum(sp.diff(coulomb, a, b).subs(unit_z)**2
             for a, b in itertools.product(X, repeat=2))
t3_sum = sum(sp.diff(coulomb, a, b, c).subs(unit_z)**2
             for a, b, c in itertools.product(X, repeat=3))
assert t2_sum == 6 and t3_sum/6 == 15

# --- the rule against direct integration of single-pole curves
for a1, p1, a2, p2 in ((3., .9, 40., .2), (10., .5, 11., .6), (1., 2., 90., .1)):
    def product(v, p, q):
        return p[0]*p[1]**2/(p[1]**2+v*v)*q[0]*q[1]**2/(q[1]**2+v*v)
    A, B = (a1, p1), (a2, p2)
    caa, cbb, cab = (3/np.pi*quad(product, 0, np.inf, args=pq, epsabs=1e-11,
                                  epsrel=1e-10, limit=300)[0]
                     for pq in ((A, A), (B, B), (A, B)))
    assert abs(rule(a1, caa, a2, cbb)/cab - 1) < 1e-7


# --- two-pole models: both signs of the error, and its second order
def model_error(weights, poles):
    weights, poles = np.array(weights), np.array(poles)
    f = weights*poles**2
    one = np.array([1.])
    exact = c6_states(one, one, f, poles)
    guess = rule(1., c6_states(one, one, one, one), 1.,
                 c6_states(f, poles, f, poles))
    return guess/exact - 1


err_high = model_error([.5, .5], [.3, 5.])
err_low = model_error([.5, .5], [.02, 1.])
assert err_high > 0.05 and err_low < -0.05
order_ratio = model_error([.98, .02], [1., 3.])/model_error([.99, .01], [1., 3.])
assert abs(order_ratio - 4) < 0.2

# --- molecules at round geometries (Angstrom), heavy atom at the origin
half = np.radians(104.5/2)
water = [('O', (0, 0, 0))] + [
    ('H', (0, s*.96*np.sin(half), .96*np.cos(half))) for s in (1, -1)]
ring = 2*1.01*np.sin(np.radians(107/2))/np.sqrt(3)
ammonia = [('N', (0, 0, 0))] + [
    ('H', (ring*np.cos(t), ring*np.sin(t), np.sqrt(1.01**2 - ring**2)))
    for t in 2*np.pi*np.arange(3)/3]


def tetrahedral(centre, bond):
    corners = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
    return [(centre, (0, 0, 0))] + [
        ('H', tuple(bond*c/np.sqrt(3))) for c in corners]


mols = {'H2O': spectrum(water), 'NH3': spectrum(ammonia),
        'CH4': spectrum(tetrahedral('C', 1.09)),
        'SiH4': spectrum(tetrahedral('Si', 1.48))}
W, S = mols['H2O'], mols['SiH4']

for s in mols.values():
    # quadrature form against the sum over states
    assert abs(3/np.pi*np.sum(du*s['curve']**2)/s['c6'] - 1) < 1e-6
    # one crossing with the fitted pole, and a fitted strength below the total
    fitted = s['alpha']*s['pole']**2/(s['pole']**2 + u**2)
    signs = np.sign(s['curve'] - fitted)
    assert np.count_nonzero(signs[1:] != signs[:-1]) == 1
    assert signs[0] < 0 < signs[-1]
    assert s['alpha']*s['pole']**2 < s['f'].sum()

# --- static responses against finite fields; MP2 gives the correlation effect
water_ff = [finite_field(W, W['r'][i], 0.003, True) for i in range(3)]
silane_ff = finite_field(S, S['r'][2], 0.003, True)
assert abs(np.mean([p[0] for p in water_ff])/W['alpha'] - 1) < 3e-3
assert abs(silane_ff[0]/S['alpha'] - 1) < 3e-3
quad_ff = finite_field(S, S['theta_zz'], 0.0003)[0]
assert abs(quad_ff/S['zz'] - 1) < 5e-3
mp2_w, mp2_s = np.mean([p[1] for p in water_ff]), silane_ff[1]

# --- all mixed pairs: direct value, rule, geometric mean, error identity
pairs = []
for (na, a), (nb, b) in itertools.combinations(mols.items(), 2):
    exact = c6_states(a['f'], a['w'], b['f'], b['w'])
    guess = rule(a['alpha'], a['c6'], b['alpha'], b['c6'])
    geo = np.sqrt(a['c6']*b['c6'])
    sa, sb = a['curve']/a['alpha'], b['curve']/b['alpha']
    iaa, ibb = np.sum(du*sa**2), np.sum(du*sb**2)
    identity = 1.5/np.pi*a['alpha']*b['alpha']*(
        np.sum(du*(sa - sb)**2) - (iaa - ibb)**2/(iaa + ibb))
    assert abs(identity - (guess - exact)) < 1e-5*exact
    assert exact <= geo and guess <= geo
    assert abs(guess/exact - 1) < 0.03
    pairs.append((na + '-' + nb, exact, guess, geo))

# --- coupled oscillators with the fitted poles: pair and three-body energies
al, om = [W['alpha'], S['alpha'], S['alpha']], [W['pole'], S['pole'], S['pole']]
c6_rule = rule(W['alpha'], W['c6'], S['alpha'], S['c6'])
c6_direct = c6_states(W['f'], W['w'], S['f'], S['w'])
far = np.array([[0., 0, 0], [60., 0, 0]])
shift = zero_point(far, al[:2], om[:2]) - 1.5*sum(om[:2])
assert abs(-shift*60**6/c6_rule - 1) < 1e-4
tri = np.array([[0., 0, 0], [40., 0, 0], [10., 35., 0]])
nonadd = zero_point(tri, al, om) + 1.5*sum(om)
for i, j in ((0, 1), (0, 2), (1, 2)):
    nonadd -= zero_point(tri[[i, j]], [al[i], al[j]], [om[i], om[j]])
pole_curves = [a*p*p/(p*p + u*u) for a, p in zip(al, om)]
c9_pole = 3/np.pi*np.sum(du*pole_curves[0]*pole_curves[1]*pole_curves[2])
assert abs(nonadd/triple_energy(tri, c9_pole) - 1) < 0.01

# --- worked example: water over a layer of Si-H sites, each given the coefficient
# of a whole SiH4 molecule; this is a rough stand-in, since a bond-based estimate
# gives a surface site a coefficient with water about 20 % smaller
height, spacing, bilayer, temperature = 0.50, 0.384, 0.314, 473.0
R = height/BOHR_NM
pair_mev = -c6_rule/R**6*HARTREE_MEV
i, j = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81))
rho2 = spacing**2*(i*i + i*j + j*j)


def layer_sum(h):
    return np.sum(1/(h*h + rho2)**3)*BOHR_NM**6


density = 2/(np.sqrt(3)*spacing**2)
assert abs(layer_sum(1.5)/(np.pi*density/(2*1.5**4)*BOHR_NM**6) - 1) < 0.01
layer_mev = -c6_rule*layer_sum(height)*HARTREE_MEV
deep_mev = -2*c6_rule*HARTREE_MEV*sum(
    layer_sum(height + k*bilayer) for k in range(1, 21))
kt_mev = const.k*temperature/const.e*1e3

# --- sizes of neglected effects
quad_w, quad_s = on_axis(W['f_quad'], W['w']), on_axis(S['f_quad'], S['w'])
c8 = 7.5/np.pi*np.sum(du*(W['curve']*quad_s + quad_w*S['curve']))
mu = np.linalg.norm(W['mf'].dip_moment(unit='AU', verbose=0))
c6_ind = mu**2*S['alpha']
axes = np.array([on_axis(f, W['w']) for f in W['f_axis']])
c6_axis = [np.sum(du*S['curve']*(axes.sum(axis=0) + 3*ax))/(2*np.pi)
           for ax in axes]
c9 = 3/np.pi*np.sum(du*W['curve']*S['curve']**2)
site_pos = np.array([[0, 0, height], [0, 0, 0], [spacing, 0, 0]])/BOHR_NM
e3_mev = triple_energy(site_pos, c9)*HARTREE_MEV
two_mev = pair_mev*(1 + (height**2/(height**2 + spacing**2))**3)
y = u*R/LIGHT_SPEED
retarded = np.sum(du*W['curve']*S['curve']*np.exp(-2*y)
                  * (3 + 6*y + 5*y**2 + 2*y**3 + y**4))/np.pi/c6_direct
assert 0 < retarded < 1


def c6_from_strength(alpha_w, strength_w, alpha_s, strength_s):
    p, q = np.sqrt(strength_w/alpha_w), np.sqrt(strength_s/alpha_s)
    return 1.5*alpha_w*alpha_s*p*q/(p + q)


c6_total = c6_from_strength(W['alpha'], W['f'].sum(), S['alpha'], S['f'].sum())
assert c6_total > c6_rule
c6_mp2 = c6_from_strength(mp2_w, W['alpha']*W['pole']**2,
                          mp2_s, S['alpha']*S['pole']**2)
big = spectrum(water, 'aug-cc-pvtz')

print('TDHF/aug-cc-pVDZ; C6 in hartree bohr^6, alpha in bohr^3')
for name, s in mols.items():
    print(f"{name}: alpha {s['alpha']:.3f}, C6 {s['c6']:.2f}, "
          f"pole {s['pole']:.4f} hartree")
    print(f"  lowest singlet excitation {s['w'][0]:.4f} hartree; strength: "
          f"pole {s['alpha']*s['pole']**2:.2f}, total {s['f'].sum():.2f}")
print('Pair: direct C6, rule C6, geometric mean; errors in %')
for name, exact, guess, geo in pairs:
    print(f'{name}: {exact:.2f}, {guess:.2f}, {geo:.2f}; '
          f'{100*(guess/exact-1):+.2f}, {100*(geo/exact-1):+.2f}')
print(f'Two-pole models, rule error: {100*err_high:+.1f} %, {100*err_low:+.1f} %')
print(f'Error ratio when shape difference is doubled: {order_ratio:.3f}')
print(f'H2O-SiH4 C6 by rule: {c6_rule*HARTREE_MEV*BOHR_NM**6:.5f} meV nm^6')
print(f'H2O-SiH4 C6, poles from total strength: {c6_total:.2f} hartree bohr^6')
print(f'Height {height:.2f} nm, site spacing {spacing:.3f} nm')
print(f'One-site energy: {pair_mev:.3f} meV')
print(f'Top-layer energy: {layer_mev:.3f} meV')
print(f'kT at {temperature:.0f} K: {kt_mev:.2f} meV')
print('Neglected effects, H2O-SiH4:')
print(f'C8: {c8:.0f} hartree bohr^8')
for d in (height, 1.0):
    ratio = c8/c6_direct/(d/BOHR_NM)**2
    print(f'C8 term / C6 term at {d:.2f} nm: {100*ratio:.1f} %')
print(f'Water dipole: {mu:.4f} e bohr')
print(f'Induction C6: {c6_ind:.2f} hartree bohr^6, '
      f'{100*c6_ind/c6_direct:.1f} % of dispersion')
print(f'C6 over water orientations: {min(c6_axis):.2f} to '
      f'{max(c6_axis):.2f} hartree bohr^6')
print(f'Three-body energy, two sites: {e3_mev:+.4f} meV, '
      f'{100*e3_mev/abs(two_mev):.2f} % of pair sum size')
print(f'Retardation loss at {height:.2f} nm: {100*(1-retarded):.4f} %')
print(f'Bilayers below the first, without its lower half, crude pair sum (bilayer {bilayer:.3f} nm): '
      f'{deep_mev:.2f} meV')
print(f'MP2 alpha: H2O {mp2_w:.3f}, SiH4 {mp2_s:.3f} bohr^3')
print(f'C6 with MP2 alpha, fixed pole strengths: {c6_mp2:.2f} hartree bohr^6')
print(f"H2O in aug-cc-pVTZ: alpha {big['alpha']:.3f} bohr^3, "
      f"C6 {big['c6']:.2f} hartree bohr^6")
print('checks complete')
```

Output:

```
TDHF/aug-cc-pVDZ; C6 in hartree bohr^6, alpha in bohr^3
H2O: alpha 8.169, C6 37.65, pole 0.7523 hartree
  lowest singlet excitation 0.3167 hartree; strength: pole 4.62, total 8.20
NH3: alpha 12.594, C6 75.27, pole 0.6328 hartree
  lowest singlet excitation 0.2718 hartree; strength: pole 5.04, total 8.42
CH4: alpha 16.019, C6 117.71, pole 0.6116 hartree
  lowest singlet excitation 0.4048 hartree; strength: pole 5.99, total 8.63
SiH4: alpha 29.933, C6 317.80, pole 0.4729 hartree
  lowest singlet excitation 0.3612 hartree; strength: pole 6.69, total 8.77
Pair: direct C6, rule C6, geometric mean; errors in %
H2O-NH3: 53.04, 53.04, 53.23; -0.01, +0.37
H2O-CH4: 66.06, 66.22, 66.57; +0.24, +0.78
H2O-SiH4: 105.87, 106.50, 109.38; +0.60, +3.32
NH3-CH4: 94.06, 94.12, 94.13; +0.06, +0.08
NH3-SiH4: 152.45, 153.04, 154.67; +0.39, +1.45
CH4-SiH4: 191.68, 191.82, 193.41; +0.08, +0.90
Two-pole models, rule error: +15.9 %, -17.1 %
Error ratio when shape difference is doubled: 3.920
H2O-SiH4 C6 by rule: 0.06364 meV nm^6
H2O-SiH4 C6, poles from total strength: 128.89 hartree bohr^6
Height 0.50 nm, site spacing 0.384 nm
One-site energy: -4.073 meV
Top-layer energy: -12.655 meV
kT at 473 K: 40.76 meV
Neglected effects, H2O-SiH4:
C8: 4349 hartree bohr^8
C8 term / C6 term at 0.50 nm: 46.0 %
C8 term / C6 term at 1.00 nm: 11.5 %
Water dipole: 0.7873 e bohr
Induction C6: 18.55 hartree bohr^6, 17.5 % of dispersion
C6 over water orientations: 100.25 to 111.90 hartree bohr^6
Three-body energy, two sites: +0.1074 meV, 2.11 % of pair sum size
Retardation loss at 0.50 nm: 0.0705 %
Bilayers below the first, without its lower half, crude pair sum (bilayer 0.314 nm): -5.29 meV
MP2 alpha: H2O 9.221, SiH4 30.940 bohr^3
C6 with MP2 alpha, fixed pole strengths: 120.14 hartree bohr^6
H2O in aug-cc-pVTZ: alpha 8.456 bohr^3, C6 39.36 hartree bohr^6
checks complete
```
